# Depth-Dependent Heating by a Light Pulse without Thermal Diffusion: a program that tests the result

```python
# Result under test: a short light pulse heats an absorbing half-space by
#     rise(z) = (1-R) * alpha * F * exp(-alpha*z) / (rho*c)
# when heat conduction during the pulse is negligible.
# R: reflected fraction; alpha: absorption coefficient (1/cm); F: incident
# fluence (J/cm2); z: depth (cm); rho: density (g/cm3); c: specific heat (J/(g K)).
# D: thermal diffusivity (cm2/s); tau: pulse length (s); y = alpha*sqrt(D*tau).
# Internal units are cm, s, J, g, K. Material inputs are rough typical values
# for heavily n-doped In2O3 and near-infrared light.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfcx

wavelength_nm = 1064.0
R = 0.08
alpha = 2000.0
F = 0.40
tau = 10e-9
rho = 7.2
c = 0.36
conductivity = 0.10          # W/(cm K)
T_start = 300.0
T_melt = 2200.0
gap_eV = 2.9
thickness = 0.05
alpha_slope = 5e-4           # assumed fractional change of alpha per K
electron_time = 1e-12        # assumed electron-to-lattice transfer time
electron_D = 20.0            # assumed electron energy diffusivity
molar_mass = 2 * 114.818 + 3 * 15.999

heat_capacity = rho * c
D = conductivity / heat_capacity
energy_density = (1 - R) * alpha * F
surface_rise = energy_density / heat_capacity


def rise(z):
    return (1 - R) * alpha * F * np.exp(-alpha * z) / (rho * c)


# Test 1: march two differently shaped pulses through thin absorbing layers.
time = np.linspace(0, 40 * tau, 4001)
gaussian = F * np.exp(-0.5 * ((time - 20 * tau) / tau)**2)
gaussian /= tau * np.sqrt(2 * np.pi)
skewed = F * time / tau**2 * np.exp(-time / tau)
dz = 0.01 / alpha
half = alpha * dz / 2
for pulse in (gaussian, skewed):
    flux = (1 - R) * pulse
    layer_rise = []
    for layer in range(600):
        next_flux = flux * (1 - half) / (1 + half)
        absorbed = trapezoid(flux - next_flux, time)
        layer_rise.append(absorbed / (dz * rho * c))
        flux = next_flux
    centres = (np.arange(600) + 0.5) * dz
    assert np.max(np.abs(np.array(layer_rise) / rise(centres) - 1)) < 1e-4

total_heat = quad(lambda s: heat_capacity * rise(s / alpha) / alpha, 0, 50)[0]
assert abs(total_heat / ((1 - R) * F) - 1) < 1e-8


# Test 2: conduction with an insulated surface, by finite volumes.
def flat_pulse_fraction(y):
    return (2 * y / np.sqrt(np.pi) - 1 + erfcx(y)) / y**2


def conduct(pulse_length, cells=1200, steps=400):
    """Return depths and rise / surface_rise at the end of a flat pulse."""
    stretch = 7.0
    grid = np.linspace(0, 1, cells + 1)
    edges = 12 / alpha * np.sinh(stretch * grid) / np.sinh(stretch)
    width = np.diff(edges)
    depth = 0.5 * (edges[1:] + edges[:-1])
    link = D / np.diff(depth)
    upper = np.zeros(cells)
    lower = np.zeros(cells)
    upper[:-1] = link / width[:-1]
    lower[1:] = link / width[1:]
    source = -np.diff(np.exp(-alpha * edges)) / (alpha * width * pulse_length)
    dt = pulse_length / steps
    bands = np.zeros((3, cells))
    bands[0, 1:] = -0.5 * dt * upper[:-1]
    bands[1] = 1 + 0.5 * dt * (upper + lower)
    bands[2, :-1] = -0.5 * dt * lower[1:]
    u = np.zeros(cells)
    for step in range(steps):
        change = -(upper + lower) * u
        change[:-1] += upper[:-1] * u[1:]
        change[1:] += lower[1:] * u[:-1]
        u = solve_banded((1, 1), bands, u + 0.5 * dt * change + dt * source)
    return depth, u


y_pulse = alpha * np.sqrt(D * tau)
long_tau = 1 / (alpha**2 * D)
losses = []
for length in (tau / 100, tau, long_tau):
    depth, relative = conduct(length)
    y = alpha * np.sqrt(D * length)
    loss = 1 - relative[0]
    losses.append(loss)
    assert abs(loss / (1 - flat_pulse_fraction(y)) - 1) < 0.01
    assert loss < 4 * y / (3 * np.sqrt(np.pi))
    if length == tau:
        j = np.argmin(np.abs(depth - 1 / alpha))
        interior_gain = relative[j] / np.exp(-alpha * depth[j]) - 1
        assert abs(interior_gain / (y**2 / 2) - 1) < 0.03
# A hundredfold shorter pulse must reduce the surface loss about tenfold.
assert abs(losses[1] / losses[0] - 10) < 0.4
loss_bound = 4 * y_pulse / (3 * np.sqrt(np.pi))

# Test 3: surface fraction after an instant deposit, from the heat kernel.
for y in (0.05, 0.5, 2.0):
    kernel = quad(lambda s: np.exp(-s**2 - 2 * y * s), 0, 12)[0]
    assert abs(2 * kernel / np.sqrt(np.pi) - erfcx(y)) < 1e-8
y_ten = brentq(lambda y: erfcx(y) - 0.9, 1e-4, 1)
time_ten = y_ten**2 / (alpha**2 * D)

# Test 4: heat capacity rising with temperature (Einstein oscillators).
capacity_limit = 15 * const.R * rho / molar_mass


def einstein_capacity(T, theta):
    x = theta / T
    return capacity_limit * x**2 * np.exp(x) / np.expm1(x)**2


def einstein_energy(T, theta):
    return capacity_limit * theta / np.expm1(theta / T)


theta = brentq(lambda q: einstein_capacity(T_start, q) - heat_capacity, 50, 2000)


def energy_gain(T):
    return einstein_energy(T, theta) - einstein_energy(T_start, theta)


T_einstein = brentq(lambda T: energy_gain(T) - energy_density, T_start, 3000)
integral = quad(lambda T: einstein_capacity(T, theta), T_start, T_einstein)[0]
assert abs(integral / energy_density - 1) < 1e-8
rise_einstein = T_einstein - T_start

# Test 5: absorption rising with temperature, light and heat coupled.
z_grid = np.linspace(0, 12 / alpha, 1201)


def heating_per_fluence(u):
    local_alpha = alpha * (1 + alpha_slope * u)
    optical_depth = cumulative_trapezoid(local_alpha, z_grid, initial=0)
    return (1 - R) * local_alpha * np.exp(-optical_depth) / heat_capacity


u = np.zeros_like(z_grid)
dF = F / 100
for step in range(100):
    k1 = heating_per_fluence(u)
    k2 = heating_per_fluence(u + 0.5 * dF * k1)
    k3 = heating_per_fluence(u + 0.5 * dF * k2)
    k4 = heating_per_fluence(u + dF * k3)
    u = u + dF * (k1 + 2 * k2 + 2 * k3 + k4) / 6
rise_alpha = np.expm1(alpha_slope * surface_rise) / alpha_slope
assert abs(u[0] / rise_alpha - 1) < 1e-6
assert abs(heat_capacity * trapezoid(u, z_grid) / ((1 - R) * F) - 1) < 1e-4
rise_alpha_deep = np.interp(1 / alpha, z_grid, u)

# Test 6: hot electrons spread for exponentially distributed times.
electron_length = np.sqrt(electron_D * electron_time)
spread = alpha * electron_length
electron_fraction = 1 / (1 + spread)
average = quad(lambda s: 2 * s * np.exp(-s**2) * erfcx(spread * s), 0, 10)[0]
assert abs(average - electron_fraction) < 1e-8

# Conditions of the example.
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e
assert 2 * photon_eV < gap_eV
assert T_start + max(surface_rise, rise_alpha) < T_melt
assert alpha * thickness > 20
hot = T_start + surface_rise
radiated = const.Stefan_Boltzmann * hot**4 * 1e-4 * tau
radiated_share = radiated / ((1 - R) * F)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical or assumed values)")
show("wavelength", wavelength_nm, "nm")
show("reflected fraction R", R)
show("absorption coefficient alpha", alpha, "1/cm")
show("incident fluence F", F, "J/cm2")
show("pulse length", tau * 1e9, "ns")
show("density", rho, "g/cm3")
show("specific heat", c, "J/(g K)")
show("thermal conductivity", conductivity, "W/(cm K)")
show("starting temperature", T_start, "K")
show("rough melting temperature", T_melt, "K")
show("rough band gap", gap_eV, "eV")
show("crystal thickness", thickness * 1e4, "um")
show("assumed fractional slope of alpha", alpha_slope, "1/K")
show("assumed electron transfer time", electron_time * 1e12, "ps")
show("assumed electron diffusivity", electron_D, "cm2/s")
show("molar mass of In2O3", molar_mass, "g/mol", ".2f")
print("MAIN RESULT")
show("absorbed fluence", (1 - R) * F, "J/cm2")
show("absorption depth", 1e4 / alpha, "um")
show("volumetric heat capacity", heat_capacity, "J/(cm3 K)")
show("absorbed energy density at surface", energy_density, "J/cm3")
show("surface temperature rise", surface_rise, "K", ".1f")
show("surface temperature", hot, "K", ".1f")
for z_um in (2.5, 5.0, 10.0, 20.0):
    show(f"rise at depth {z_um} um", rise(z_um * 1e-4), "K", ".1f")
print("CONDUCTION")
show("thermal diffusivity", D, "cm2/s")
show("diffusion length sqrt(D tau)", np.sqrt(D * tau) * 1e7, "nm", ".1f")
show("ratio alpha sqrt(D tau)", y_pulse)
show("surface loss, formula", 100 * (1 - flat_pulse_fraction(y_pulse)), "%", ".2f")
show("surface loss, heat equation", 100 * losses[1], "%", ".2f")
show("upper bound on surface loss, flat pulse", 100 * loss_bound, "%", ".2f")
show("gain at one absorption depth", 100 * interior_gain, "%", ".3f")
show("surface loss, 100 times shorter pulse", 100 * losses[0], "%", ".3f")
show("pulse length for ratio one", long_tau * 1e6, "us", ".2f")
show("surface loss for that pulse", 100 * losses[2], "%", ".1f")
show("10% cooling time after instant deposit", time_ten * 1e9, "ns", ".1f")
print("OTHER NEGLECTED EFFECTS")
show("Einstein temperature", theta, "K", ".0f")
show("surface rise with c(T)", rise_einstein, "K", ".1f")
show("change due to c(T)", 100 * (rise_einstein / surface_rise - 1), "%", ".1f")
show("surface rise with alpha(T)", rise_alpha, "K", ".1f")
show("change due to alpha(T)", 100 * (rise_alpha / surface_rise - 1), "%", ".1f")
show("rise at 5 um with alpha(T)", rise_alpha_deep, "K", ".1f")
show("electron spreading length", electron_length * 1e7, "nm", ".1f")
show("surface loss by electron spreading without lattice conduction", 100 * (1 - electron_fraction), "%", ".2f")
show("electron transfer time / pulse length", electron_time / tau, "", ".1e")
show("photon energy", photon_eV, "eV", ".3f")
show("two-photon energy", 2 * photon_eV, "eV", ".3f")
show("black-body loss / absorbed energy", radiated_share, "", ".1e")
show("crystal thickness times alpha", alpha * thickness)
print("tests ok")
```

Running it gives:

```
INPUTS (rough typical or assumed values)
wavelength: 1064 nm
reflected fraction R: 0.08
absorption coefficient alpha: 2000 1/cm
incident fluence F: 0.4 J/cm2
pulse length: 10 ns
density: 7.2 g/cm3
specific heat: 0.36 J/(g K)
thermal conductivity: 0.1 W/(cm K)
starting temperature: 300 K
rough melting temperature: 2200 K
rough band gap: 2.9 eV
crystal thickness: 500 um
assumed fractional slope of alpha: 0.0005 1/K
assumed electron transfer time: 1 ps
assumed electron diffusivity: 20 cm2/s
molar mass of In2O3: 277.63 g/mol
MAIN RESULT
absorbed fluence: 0.368 J/cm2
absorption depth: 5 um
volumetric heat capacity: 2.592 J/(cm3 K)
absorbed energy density at surface: 736 J/cm3
surface temperature rise: 284.0 K
surface temperature: 584.0 K
rise at depth 2.5 um: 172.2 K
rise at depth 5.0 um: 104.5 K
rise at depth 10.0 um: 38.4 K
rise at depth 20.0 um: 5.2 K
CONDUCTION
thermal diffusivity: 0.03858 cm2/s
diffusion length sqrt(D tau): 196.4 nm
ratio alpha sqrt(D tau): 0.03928
surface loss, formula: 2.88 %
surface loss, heat equation: 2.88 %
upper bound on surface loss, flat pulse: 2.96 %
gain at one absorption depth: 0.077 %
surface loss, 100 times shorter pulse: 0.295 %
pulse length for ratio one: 6.48 us
surface loss for that pulse: 44.4 %
10% cooling time after instant deposit: 60.1 ns
OTHER NEGLECTED EFFECTS
Einstein temperature: 494 K
surface rise with c(T): 256.4 K
change due to c(T): -9.7 %
surface rise with alpha(T): 305.1 K
change due to alpha(T): 7.4 %
rise at 5 um with alpha(T): 102.4 K
electron spreading length: 44.7 nm
surface loss by electron spreading without lattice conduction: 0.89 %
electron transfer time / pulse length: 1.0e-04
photon energy: 1.165 eV
two-photon energy: 2.331 eV
black-body loss / absorbed energy: 1.8e-08
crystal thickness times alpha: 100
tests ok
```
